# Slow interface traps still stretch a high-frequency capacitance curve: test program

```python
# RESULT UNDER TEST: interface traps too slow for a 1 MHz test signal, but fast
# enough for the bias sweep, stretch the high-frequency C-V curve:
#   V = psi*(1 + C_it/C_ox) - Q_s(psi)/C_ox,   1/C_HF = 1/C_ox + 1/C_s(psi)
# V: gate voltage from flat band; psi: surface potential (negative in depletion)
# Q_s, C_s: semiconductor charge and capacitance; C_ox: oxide capacitance
# C_it = q*D_IT with D_IT per cm2 and eV. Areas in cm2, energies in eV.
# The independent side integrates trap capture and emission in time.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson, solve_bvp
from scipy.optimize import brentq

q = const.e
eps0 = const.epsilon_0 / 100.0            # F/cm
T = 300.0
kT = const.k * T / q                      # eV, also thermal voltage in V
N_D, N_C, N_V, GAP = 1e16, 1.7e19, 2.5e19, 3.26
EPS_R, EPS_OX, T_OX = 10.0, 3.9, 50e-7
D_IT, SIGMA, V_TH = 5e11, 1e-15, 2e7
FREQ, RATE = 1e6, 0.1
eps = EPS_R * eps0
C_ox = EPS_OX * eps0 / T_OX
C_it = q * D_IT
L_D = np.sqrt(eps * kT / (q * N_D))       # Debye length, cm
depth_F = kT * np.log(N_C / N_D)          # bulk Fermi level below E_C
nu = SIGMA * V_TH * N_C                   # emission prefactor, 1/s


def Q_s(psi):
    u = psi / kT
    root = np.sqrt(max(2 * (np.expm1(u) - u), 0.0))
    return -np.sign(u) * eps * kT / L_D * root


def C_s(psi):
    u = psi / kT
    return eps / L_D * abs(np.expm1(u)) / np.sqrt(2 * (np.expm1(u) - u))


def series(c):
    return C_ox * c / (C_ox + c)


def V_free(psi):
    return psi - Q_s(psi) / C_ox


def V_trap(psi):
    return V_free(psi) + C_it / C_ox * psi


def C_free_at(v):
    return series(C_s(brentq(lambda p: V_free(p) - v, -6, 0.4)))


# --- Poisson equation solved numerically as a boundary-value problem
def poisson_charge(psi):
    us = psi / kT
    x = np.linspace(0, 25, 500)
    w = np.sqrt(2 * abs(us))
    r = np.maximum(0, 1 - x / w)
    guess = np.vstack([us * r**2, -2 * us * r / w])
    sol = solve_bvp(lambda x, y: np.vstack([y[1], np.expm1(y[0])]),
                    lambda a, b: np.array([a[0] - us, b[0]]),
                    x, guess, tol=1e-7, max_nodes=30000)
    assert sol.success
    xf = np.linspace(0, 25, 20001)
    return q * N_D * L_D * simpson(-np.expm1(sol.sol(xf)[0]), x=xf)


worst_q = worst_c = 0.0
for p in (-0.2, -0.3, -0.4):
    worst_q = max(worst_q, abs(poisson_charge(p) / Q_s(p) - 1))
    slope = -(poisson_charge(p + 0.005) - poisson_charge(p - 0.005)) / 0.01
    worst_c = max(worst_c, abs(slope / C_s(p) - 1))
assert worst_q < 1e-4 and worst_c < 3e-3

# --- Trap continuum: depth below E_C, from band edge to midgap
d_depth = 0.002
depth = np.arange(d_depth / 2, GAP / 2, d_depth)
emit = nu * np.exp(-depth / kT)


def occupation(d, psi):
    return 1 / (1 + np.exp((depth_F - psi - d) / kT))


f_flat = occupation(depth, 0.0)
for p in (-0.2, -0.4):                    # equilibrium charge by quadrature
    emptied = quad(lambda d: occupation(d, 0) - occupation(d, p),
                   0, GAP / 2, points=[depth_F, depth_F - p], limit=200)[0]
    assert abs(emptied + p) < 1e-3 * abs(p)


def advance(f, dt, v):
    """Implicit time step of trap kinetics with charge balance at gate v."""
    def new_f(psi):
        capture = SIGMA * V_TH * N_D * np.exp(psi / kT)
        return (f + dt * capture) / (1 + dt * (capture + emit))

    def balance(psi):
        q_trap = C_it * d_depth * np.sum(f_flat - new_f(psi))
        return psi - (Q_s(psi) + q_trap) / C_ox - v
    psi = brentq(balance, -6, 0.4, xtol=1e-12)
    return psi, new_f(psi)


def sweep(rate, v_end, dv=0.001, marks=()):
    f, vs, ps, saved = f_flat.copy(), [0.0], [0.0], {}
    for k in range(1, int(round(v_end / -dv)) + 1):
        v = -k * dv
        psi, f = advance(f, dv / rate, v)
        vs.append(v)
        ps.append(psi)
        for m in marks:
            if m not in saved and psi <= m:
                saved[m] = (v, f.copy())
    return np.array(vs), np.array(ps), f, saved


def measured_C(state, freq, amp=0.005, n=200, cycles=3):
    """Apply a sine wave; in-phase gate charge of the last cycle over amp."""
    v0, f = state
    total = 0.0
    for k in range(1, n * cycles + 1):
        s = np.sin(2 * np.pi * k / n)
        v = v0 + amp * s
        psi, f = advance(f, 1 / (freq * n), v)
        if k > n * (cycles - 1):
            total += C_ox * (v - psi) * s
    return 2 * total / (n * amp)


marks = (-0.2, -0.28, -0.3, -0.32, -0.4)
V, P, f_end, saved = sweep(RATE, -3.0, marks=marks)


def V_at(psi, vs, ps):
    return np.interp(-psi, -ps, vs)


nF = 1e9
print(f"kT {kT:.5f} eV; bulk Fermi depth {depth_F:.3f} eV")
print(f"oxide {T_OX*1e7:.0f} nm; doping {N_D:.1e} cm^-3; T {T:.0f} K")
print(f"relative permittivity: SiC {EPS_R}, oxide {EPS_OX}")
print(f"N_C {N_C:.1e} cm^-3; thermal speed {V_TH:.0e} cm/s")
print(f"trap density {D_IT:.1e} cm^-2 eV^-1; cross section {SIGMA:.0e} cm2")
print(f"sweep {RATE} V/s; test frequency {FREQ/1e6:.0f} MHz; amplitude 5 mV")
print(f"emission prefactor {nu:.2e} 1/s")
print(f"C_ox {C_ox*nF:.2f}, C_it {C_it*nF:.2f} nF/cm2; ratio {C_it/C_ox:.4f}")
print(f"Poisson check: charge error {worst_q:.1e}, C_s error {worst_c:.1e}")
C_meas = {m: measured_C(saved[m], FREQ) for m in marks}
for p in (-0.2, -0.3, -0.4):
    v_sim = V_at(p, V, P)
    assert abs(v_sim - V_trap(p)) < 0.01
    v_here = saved[p][0]
    p_pred = brentq(lambda x: V_trap(x) - v_here, -3, -0.01)
    c_pred = series(C_s(p_pred))
    # residual 1 MHz trap response is largest at the shallowest point
    assert abs(C_meas[p] / c_pred - 1) < (0.03 if p == -0.2 else 0.01)
    print(f"psi {p:.1f} V: Q_s {Q_s(p)*nF:.2f} nC/cm2, "
          f"C_s {C_s(p)*nF:.2f}, C_HF {series(C_s(p))*nF:.2f} nF/cm2")
    print(f"  V no traps {V_free(p):.3f}, formula {V_trap(p):.3f}, "
          f"simulated {v_sim:.3f}, shift {V_trap(p)-V_free(p):.3f} V")
    print(f"  at V {v_here:.3f} V: simulated C {C_meas[p]*nF:.2f}, formula "
          f"{c_pred*nF:.2f}, no traps {C_free_at(v_here)*nF:.2f} nF/cm2")

# --- Slow test signal: now the same traps do add capacitance
C_slow = measured_C(saved[-0.3], 10.0)
C_slow_formula = series(C_s(-0.3) + C_it)
assert abs(C_slow / C_slow_formula - 1) < 0.01
print(f"10 Hz signal, psi -0.3 V: simulated {C_slow*nF:.2f}, "
      f"formula {C_slow_formula*nF:.2f} nF/cm2")

# --- Flattening of the curve at equal capacitance
a, b = -0.28, -0.32
slope_sim = (C_meas[a] - C_meas[b]) / (saved[a][0] - saved[b][0])
slope_free = (series(C_s(a)) - series(C_s(b))) / (V_free(a) - V_free(b))
ratio = (C_ox + C_s(-0.3)) / (C_ox + C_s(-0.3) + C_it)
assert abs(slope_sim / slope_free / ratio - 1) < 0.03
print(f"slope ratio at psi -0.3 V: simulated {slope_sim/slope_free:.3f}, "
      f"formula {ratio:.3f}")


# --- Trap density recovered from simulated capacitance and voltage alone
def read_curve(m):
    c_semi = 1 / (1 / C_meas[m] - 1 / C_ox)
    psi = brentq(lambda p: C_s(p) - c_semi, -3, -0.01)
    return psi, saved[m][0] - V_free(psi)


(p1, s1), (p2, s2) = read_curve(-0.3), read_curve(-0.4)
D_found = C_ox / q * (s2 - s1) / (p2 - p1)
assert abs(D_found / D_IT - 1) < 0.05
print(f"trap density read from stretch {D_found:.3e} cm^-2 eV^-1")

# --- Sweep too fast for many of the same traps
Vf, Pf, _, _ = sweep(1e5, -1.6)
shift_fast = V_at(-0.4, Vf, Pf) - V_free(-0.4)
shift_full = V_trap(-0.4) - V_free(-0.4)
assert 0 < shift_fast / shift_full < 0.7
print(f"shift at psi -0.4 V with 1e5 V/s sweep {shift_fast:.3f} V")
V2, P2, _, _ = sweep(RATE, -1.6, dv=0.002)
step_change = V_at(-0.4, V2, P2) - V_at(-0.4, V, P)
assert abs(step_change) < 0.003
print(f"doubling the time step moves V at psi -0.4 V by "
      f"{step_change*1000:.3f} mV")

# --- Kinetic window and deep depletion
fast_edge = kT * np.log(nu / (2 * np.pi * FREQ))
psi_rate = RATE / (1 + (C_s(-0.4) + C_it) / C_ox)
slow_edge = kT * np.log(nu * kT / psi_rate)
print(f"surface potential sweep rate at psi -0.4 V {psi_rate:.4f} V/s")
print(f"window: depth {fast_edge:.3f} to {slow_edge:.3f} eV; "
      f"psi {depth_F-fast_edge:.3f} to {depth_F-slow_edge:.3f} V")
emptied_end = d_depth * np.sum(f_flat - f_end)
front = slow_edge
for _ in range(50):
    t_cross = -V_at(depth_F - front, V, P) / RATE
    front = kT * (np.log(nu * (-V[-1] / RATE - t_cross)) + np.euler_gamma)
assert abs(front - depth_F - emptied_end) < 0.015
shift_end = V[-1] - V_free(P[-1])
assert abs(shift_end) < 0.7 * C_it / C_ox * abs(P[-1])
print(f"sweep end: V {V[-1]:.2f} V, psi {P[-1]:.3f} V")
print(f"  emptied range {emptied_end:.3f} eV, "
      f"emission-front estimate {front-depth_F:.3f} eV")
print(f"  shift {shift_end:.3f} V; equilibrium formula would give "
      f"{C_it/C_ox*P[-1]:.3f} V")

# --- Sizes of neglected effects
donor = 0.10                              # rough single donor depth, eV
neutral = brentq(lambda x: x / (1 - x) - 2 * np.exp(donor / kT)
                 * N_D * (1 - x) / N_C, 0, 0.9)
print(f"neutral donors in bulk (depth {donor:.2f} eV) {100*neutral:.1f} %; "
      f"Fermi shift {-1000*kT*np.log(1-neutral):.2f} meV")
print(f"degeneracy correction {100*N_D/(2**1.5*N_C):.3f} %")
holes = N_V * np.exp(-(GAP - depth_F + P[-1]) / kT)
print(f"equilibrium surface holes at sweep end {holes:.1e} cm^-3")
F_ox = abs(V[-1] - P[-1]) / T_OX
F_semi = Q_s(P[-1]) / eps
print(f"fields at sweep end: oxide {F_ox/1e6:.3f}, "
      f"SiC {F_semi/1e6:.3f} MV/cm")
barrier, mass = 2.7, 0.42                 # rough SiC/SiO2 values
B = 4 * np.sqrt(2 * mass * const.m_e) * (barrier * q)**1.5 \
    / (3 * q * const.hbar) / 100
print(f"tunnelling factor 10^({-B/F_ox/np.log(10):.0f}), "
      f"barrier {barrier} eV, mass {mass} m_e")


def rising(d):
    return D_IT * (1 + 4 * np.exp(-d / 0.1))


extra = quad(lambda d: rising(d) * (occupation(d, 0) - occupation(d, -0.4)),
             0, GAP / 2, points=[depth_F, depth_F + 0.4], limit=200)[0]
print(f"density D*(1+4exp(-depth/0.1 eV)): shift at psi -0.4 V "
      f"{-q*extra/C_ox:.3f} V")

nodes, weights = np.polynomial.hermite_e.hermegauss(9)
weights = weights / weights.sum()
spread = 0.1                              # V, standard deviation over area


def C_patches(v):
    return sum(w * C_free_at(v + spread * x) for x, w in zip(nodes, weights))


def V_patches(psi):
    target = series(C_s(psi))
    return brentq(lambda v: C_patches(v) - target, -2.0, 0.0)


span_free = V_free(-0.2) - V_free(-0.4)
span_trap = V_trap(-0.2) - V_trap(-0.4)
span_patch = V_patches(-0.2) - V_patches(-0.4)
assert abs(span_patch - span_free) < 0.5 * (span_trap - span_free)
print(f"voltage span, C_HF {series(C_s(-0.2))*nF:.2f} to "
      f"{series(C_s(-0.4))*nF:.2f} nF/cm2:")
print(f"  no traps {span_free:.3f}, traps {span_trap:.3f}, "
      f"only {spread} V flat-band spread {span_patch:.3f} V")
T_hot = 450.0
kT_hot = kT * T_hot / T
nu_hot = nu * (T_hot / T)**2
depth_F_hot = kT_hot * np.log(N_C * (T_hot / T)**1.5 / N_D)
print(f"at {T_hot:.0f} K: Fermi depth {depth_F_hot:.3f} eV, window "
      f"{kT_hot*np.log(nu_hot/(2*np.pi*FREQ)):.3f} to "
      f"{kT_hot*np.log(nu_hot*kT_hot/psi_rate):.3f} eV")
print(f"tenfold cross section moves both 300 K edges by "
      f"{kT*np.log(10):.3f} eV")
print("no test failed")
```

Printed output:

```
kT 0.02585 eV; bulk Fermi depth 0.192 eV
oxide 50 nm; doping 1.0e+16 cm^-3; T 300 K
relative permittivity: SiC 10.0, oxide 3.9
N_C 1.7e+19 cm^-3; thermal speed 2e+07 cm/s
trap density 5.0e+11 cm^-2 eV^-1; cross section 1e-15 cm2
sweep 0.1 V/s; test frequency 1 MHz; amplitude 5 mV
emission prefactor 3.40e+11 1/s
C_ox 69.06, C_it 80.11 nF/cm2; ratio 1.1599
Poisson check: charge error 7.9e-10, C_s error 1.0e-04
psi -0.2 V: Q_s 22.23 nC/cm2, C_s 63.79, C_HF 33.16 nF/cm2
  V no traps -0.522, formula -0.754, simulated -0.754, shift -0.232 V
  at V -0.754 V: simulated C 33.69, formula 33.16, no traps 28.44 nF/cm2
psi -0.3 V: Q_s 27.89 nC/cm2, C_s 50.86, C_HF 29.29 nF/cm2
  V no traps -0.704, formula -1.052, simulated -1.052, shift -0.348 V
  at V -1.052 V: simulated C 29.30, formula 29.29, no traps 24.57 nF/cm2
psi -0.4 V: Q_s 32.58 nC/cm2, C_s 43.54, C_HF 26.70 nF/cm2
  V no traps -0.872, formula -1.336, simulated -1.335, shift -0.464 V
  at V -1.336 V: simulated C 26.70, formula 26.70, no traps 22.05 nF/cm2
10 Hz signal, psi -0.3 V: simulated 45.21, formula 45.22 nF/cm2
slope ratio at psi -0.3 V: simulated 0.609, formula 0.600
trap density read from stretch 4.931e+11 cm^-2 eV^-1
shift at psi -0.4 V with 1e5 V/s sweep -0.227 V
doubling the time step moves V at psi -0.4 V by -0.001 mV
surface potential sweep rate at psi -0.4 V 0.0358 V/s
window: depth 0.282 to 0.678 eV; psi -0.089 to -0.486 V
sweep end: V -3.00 V, psi -1.420 V
  emptied range 0.578 eV, emission-front estimate 0.574 eV
  shift -0.670 V; equilibrium formula would give -1.647 V
neutral donors in bulk (depth 0.10 eV) 5.1 %; Fermi shift 1.35 meV
degeneracy correction 0.021 %
equilibrium surface holes at sweep end 5.1e-09 cm^-3
fields at sweep end: oxide 0.316, SiC 0.071 MV/cm
tunnelling factor 10^(-270), barrier 2.7 eV, mass 0.42 m_e
density D*(1+4exp(-depth/0.1 eV)): shift at psi -0.4 V -0.538 V
voltage span, C_HF 33.16 to 26.70 nF/cm2:
  no traps 0.350, traps 0.582, only 0.1 V flat-band spread 0.347 V
at 450 K: Fermi depth 0.312 eV, window 0.454 to 1.064 eV
tenfold cross section moves both 300 K edges by 0.060 eV
no test failed
```
